# Why many metal–fluoride bonds are stronger than the corresponding iodides: a numerical check

```python
"""Why many metal fluorides are bound more strongly than the iodides.

Result under test, for a neutral and an ionic configuration coupled by -V:
  D = (S - gap)/2 - rho*(w*k/R**2 + 2*V**2/(S*lam))
  gap = I - A - k/R, S = sqrt(gap**2 + 4 V**2), w = (1 - gap/S)/2
D: dissociation energy to neutral atoms; I: metal ionization energy;
A: halogen electron affinity; R: bond length; k: e^2/(4 pi eps0);
w: ionic weight; rho, lam: decay lengths of repulsion and coupling.
Model energies are in eV and lengths in nm. SrF and SrI are also computed
with UMP2, which supplies I, A, R and an independent reference for D.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from pyscf import gto, scf, mp

HARTREE = const.physical_constants["Hartree energy in eV"][0]
BOHR_NM = const.physical_constants["Bohr radius"][0] * 1e9
K = const.e / (4 * np.pi * const.epsilon_0) * 1e9      # eV nm
V0, RHO, LAM = 1.0, 0.033, 0.10                        # round parameters

# ---------- electronic-structure reference ----------
BASIS = {
    "Sr": "def2-svp",
    "F": gto.basis.load("def2-svp", "F") + [[0, [0.09, 1.0]], [1, [0.09, 1.0]]],
    "I": gto.basis.load("def2-svp", "I") + [[0, [0.04, 1.0]], [1, [0.035, 1.0]]],
}
# Frozen orbitals: F 1s; I 4s and 4p. No Sr orbital outside the ECP is frozen.
FROZEN = {"Sr": 0, "F": 1, "I": 4}


def make_molecule(symbols, distance=0.0, charge=0, spin=0):
    atoms = [(s, (0.0, 0.0, distance * i)) for i, s in enumerate(symbols)]
    return gto.M(atom=atoms, unit="Angstrom", charge=charge, spin=spin,
                 basis={s: BASIS[s] for s in symbols},
                 ecp={s: "def2-svp" for s in symbols if s != "F"}, verbose=0)


def run_mp2(symbols, distance=0.0, charge=0, spin=0, guess=None):
    mol = make_molecule(symbols, distance, charge, spin)
    mf = scf.UHF(mol)
    mf.max_cycle = 150
    mf.kernel(dm0=guess)
    assert mf.converged
    frozen = sum(FROZEN[s] for s in symbols)
    correlation = mp.UMP2(mf, frozen=frozen or None).kernel(with_t2=False)[0]
    return mf, (mf.e_tot + correlation) * HARTREE


_, e_sr = run_mp2(["Sr"])
cation, e_cation = run_mp2(["Sr"], charge=1, spin=1)
ION = e_cation - e_sr
affinity, length, d_ref, sr_spin = {}, {}, {}, {}
SCANS = {"F": np.linspace(1.93, 2.37, 5), "I": np.linspace(2.80, 3.28, 5)}
for x, grid in SCANS.items():
    _, e_atom = run_mp2([x], spin=1)
    _, e_anion = run_mp2([x], charge=-1)
    affinity[x] = e_atom - e_anion
    energies, spins, guess = [], [], None
    for distance in grid:
        mf, energy = run_mp2(["Sr", x], distance, spin=1, guess=guess)
        guess = mf.make_rdm1()
        populations = np.einsum("ij,ji->i", guess[0] - guess[1], mf.get_ovlp())
        first, last = mf.mol.aoslice_by_atom()[0, 2:4]
        spins.append(populations[first:last].sum())
        energies.append(energy - e_sr - e_atom)
    center = grid.mean()
    curve = np.polyfit(grid - center, energies, 4)
    best = minimize_scalar(lambda r: np.polyval(curve, r - center),
                           bounds=(grid[0], grid[-1]), method="bounded")
    assert grid[0] + 0.01 < best.x < grid[-1] - 0.01
    length[x], d_ref[x] = best.x / 10, -best.fun
    sr_spin[x] = spins[int(np.argmin(abs(grid - best.x)))]
    # In the ionic configuration the unpaired electron is on Sr, not on X.
    assert sr_spin[x] > 0.5
assert d_ref["F"] > d_ref["I"] and length["F"] < length["I"]


# ---------- two-state model ----------
def model(ion, aff, r, v=V0, rho=RHO, lam=LAM):
    gap = ion - aff - K / r
    s = np.hypot(gap, 2 * v)
    weight = (1 - gap / s) / 2
    stabilization = (s - gap) / 2
    repulsion = rho * (weight * K / r**2 + 2 * v**2 / (s * lam))
    return dict(gap=gap, w=weight, G=stabilization, W=repulsion,
                D=stabilization - repulsion)


def matrix(r, ion, aff, re, v, prefactor=0.0):
    wall = prefactor * np.exp(-(r - re) / RHO)
    coupling = -v * np.exp(-(r - re) / LAM)
    return np.array([[wall, coupling],
                     [coupling, ion - aff - K / r + wall]])


def lowest(r, *args):
    return np.linalg.eigvalsh(matrix(r, *args))[0]


cases = [(ION, affinity["F"], length["F"], V0),
         (ION, affinity["I"], length["I"], V0),
         (9.0, affinity["F"], length["F"], V0),
         (9.0, affinity["I"], length["I"], 2.0)]
for ion, aff, re, v in cases:
    h = 1e-5
    slope = (lowest(re + h, ion, aff, re, v)
             - lowest(re - h, ion, aff, re, v)) / (2 * h)
    wall = RHO * slope
    found = minimize_scalar(lambda r: lowest(r, ion, aff, re, v, wall),
                            bounds=(0.8 * re, 1.5 * re), method="bounded",
                            options={"xatol": 1e-9})
    formula = model(ion, aff, re, v)
    vector = np.linalg.eigh(matrix(re, ion, aff, re, v))[1][:, 0]
    assert abs(found.x - re) < 1e-5
    assert abs(-found.fun - formula["D"]) < 1e-6
    assert abs(vector[1]**2 - formula["w"]) < 1e-10
    assert abs(lowest(6.0, ion, aff, re, v, wall)) < 1e-8

m = {x: model(ION, affinity[x], length[x]) for x in "FI"}
model_gap = m["F"]["D"] - m["I"]["D"]
delta_a = affinity["F"] - affinity["I"]
delta_c = K / length["F"] - K / length["I"]


def eigenvector_weight(gap):
    return np.linalg.eigh([[0, -V0], [-V0, gap]])[1][1, 0]**2


mean_w = quad(eigenvector_weight, m["F"]["gap"], m["I"]["gap"])[0]
mean_w /= m["I"]["gap"] - m["F"]["gap"]
delta_w = m["F"]["W"] - m["I"]["W"]
assert abs(mean_w * (delta_a + delta_c) - delta_w - model_gap) < 1e-7
assert model_gap > 0 and delta_c > abs(delta_a)

only_a = model(ION, affinity["F"], length["I"])["D"] - m["I"]["D"]
only_r = model(ION, affinity["I"], length["F"])["D"] - m["I"]["D"]
assert only_r > abs(only_a)
critical_a = brentq(lambda a: model(ION, a, length["F"])["D"] - m["I"]["D"],
                    0.0, affinity["F"])


def reversing_coupling(ion):
    target = model(ion, affinity["F"], length["F"])["D"]
    return brentq(lambda v: model(ion, affinity["I"], length["I"], v)["D"]
                  - target, V0, 12.0)


critical_v, critical_v9 = reversing_coupling(ION), reversing_coupling(9.0)
assert critical_v9 < critical_v
scan = [model(ION, affinity["F"], length["F"], v, rho)["D"]
        - model(ION, affinity["I"], length["I"], v, rho)["D"]
        for v in (0.5, 1.0, 1.5) for rho in (0.025, 0.033, 0.040)]
assert min(scan) > 0

# ---------- sizes of omitted effects ----------
# A unit negative charge beside Sr+: frozen-density penetration and relaxation.
penetration, polarization = {}, {}
density = cation.make_rdm1()
for x in "FI":
    r_bohr = length[x] / BOHR_NM
    with cation.mol.with_rinv_origin((0.0, 0.0, r_bohr)):
        potential = cation.mol.intor("int1e_rinv")
    first_order = np.einsum("sij,ji->", density, potential)
    core = cation.get_hcore() + potential
    perturbed = scf.UHF(cation.mol)
    perturbed.get_hcore = lambda *args, core=core: core
    perturbed.kernel(dm0=density)
    assert perturbed.converged
    penetration[x] = (cation.mol.nelectron / r_bohr - first_order) * HARTREE
    polarization[x] = (cation.e_tot + first_order - perturbed.e_tot) * HARTREE
    assert polarization[x] > 0

# Spin-orbit levels of a p hole: lowering as a fraction of their splitting.
lz = np.diag([1.0, 0.0, -1.0])
lp = np.sqrt(2) * np.diag([1.0, 1.0], 1)
sz, sp = np.diag([0.5, -0.5]), np.array([[0.0, 1.0], [0.0, 0.0]])
levels = np.linalg.eigvalsh(-(np.kron(lz, sz)
                              + 0.5 * (np.kron(lp, sp.T) + np.kron(lp.T, sp))))
fraction = -levels[0] / (levels[-1] - levels[0])
assert abs(fraction - 1 / 3) < 1e-10
SPLITTING = 0.9                                      # rough iodine input, eV
thermal = const.k * 600 / const.e

# ---------- numbers for the text ----------
print("Reference: UMP2/def2-SVP, ECPs, added diffuse halogen functions")
print(f"Coulomb constant k = {K:.5f} eV nm")
print(f"Sr ionization energy = {ION:.3f} eV")
print(f"Model: V = {V0:.2f} eV, rho = {RHO:.3f} nm, lambda = {LAM:.2f} nm")
for x in "FI":
    print(f"Sr{x}: affinity of {x} = {affinity[x]:.3f} eV")
    print(f"Sr{x}: bond length = {length[x]:.4f} nm")
    print(f"Sr{x}: k/R = {K / length[x]:.3f} eV")
    print(f"Sr{x}: crossing radius = {K / (ION - affinity[x]):.3f} nm")
    print(f"Sr{x}: ionic-neutral gap = {m[x]['gap']:.3f} eV")
    print(f"Sr{x}: ionic weight = {m[x]['w']:.3f} (no unit)")
    print(f"Sr{x}: stabilization G = {m[x]['G']:.3f} eV")
    print(f"Sr{x}: repulsion W = {m[x]['W']:.3f} eV")
    print(f"Sr{x}: model D = {m[x]['D']:.3f} eV")
    print(f"Sr{x}: UMP2 D = {d_ref[x]:.3f} eV")
    print(f"Sr{x}: UMP2 minus model D = {d_ref[x] - m[x]['D']:.3f} eV")
    print(f"Sr{x}: UHF spin population on Sr = {sr_spin[x]:.3f} electron")
    print(f"Sr{x}: Sr+ penetration attraction = {penetration[x]:.3f} eV")
    print(f"Sr{x}: Sr+ polarization lowering = {polarization[x]:.3f} eV")
print(f"Affinity difference, F minus I = {delta_a:.3f} eV")
print(f"Coulomb difference, F minus I = {delta_c:.3f} eV")
print(f"Mean ionic weight = {mean_w:.4f} (no unit)")
print(f"Weighted affinity contribution = {mean_w * delta_a:.3f} eV")
print(f"Weighted Coulomb contribution = {mean_w * delta_c:.3f} eV")
print(f"Extra repulsion in fluoride = {delta_w:.3f} eV")
print(f"Model D difference = {model_gap:.3f} eV"
      f" = {model_gap * const.e * const.N_A / 1000:.0f} kJ/mol")
print(f"UMP2 D difference = {d_ref['F'] - d_ref['I']:.3f} eV")
print(f"Iodide changed only to F affinity: D change = {only_a:.3f} eV")
print(f"Iodide changed only to F length: D change = {only_r:.3f} eV")
print(f"F affinity that would equalize D = {critical_a:.3f} eV")
print(f"Iodide V that equalizes D, Sr input = {critical_v:.3f} eV")
print(f"Iodide V that equalizes D, I = 9 eV = {critical_v9:.3f} eV")
print("Sensitivity scan: V = 0.5 to 1.5 eV, rho = 0.025 to 0.040 nm")
print(f"D difference in scan = {min(scan):.3f} to {max(scan):.3f} eV")
print(f"Rough iodine fine-structure splitting = {SPLITTING:.1f} eV")
print(f"Iodine atom spin-orbit lowering = {fraction * SPLITTING:.1f} eV")
print(f"Thermal energy kT at 600 K = {thermal:.3f} eV")
print("all tests passed")
```

Printed output:

```
Reference: UMP2/def2-SVP, ECPs, added diffuse halogen functions
Coulomb constant k = 1.43996 eV nm
Sr ionization energy = 5.408 eV
Model: V = 1.00 eV, rho = 0.033 nm, lambda = 0.10 nm
SrF: affinity of F = 3.416 eV
SrF: bond length = 0.2141 nm
SrF: k/R = 6.725 eV
SrF: crossing radius = 0.723 nm
SrF: ionic-neutral gap = -4.733 eV
SrF: ionic weight = 0.961 (no unit)
SrF: stabilization G = 4.936 eV
SrF: repulsion W = 1.124 eV
SrF: model D = 3.812 eV
SrF: UMP2 D = 5.478 eV
SrF: UMP2 minus model D = 1.666 eV
SrF: UHF spin population on Sr = 1.023 electron
SrF: Sr+ penetration attraction = 0.627 eV
SrF: Sr+ polarization lowering = 1.533 eV
SrI: affinity of I = 3.003 eV
SrI: bond length = 0.3038 nm
SrI: k/R = 4.740 eV
SrI: crossing radius = 0.599 nm
SrI: ionic-neutral gap = -2.336 eV
SrI: ionic weight = 0.880 (no unit)
SrI: stabilization G = 2.705 eV
SrI: repulsion W = 0.668 eV
SrI: model D = 2.038 eV
SrI: UMP2 D = 3.001 eV
SrI: UMP2 minus model D = 0.964 eV
SrI: UHF spin population on Sr = 0.946 electron
SrI: Sr+ penetration attraction = 0.071 eV
SrI: Sr+ polarization lowering = 0.771 eV
Affinity difference, F minus I = 0.413 eV
Coulomb difference, F minus I = 1.985 eV
Mean ionic weight = 0.9303 (no unit)
Weighted affinity contribution = 0.384 eV
Weighted Coulomb contribution = 1.847 eV
Extra repulsion in fluoride = 0.456 eV
Model D difference = 1.774 eV = 171 kJ/mol
UMP2 D difference = 2.477 eV
Iodide changed only to F affinity: D change = 0.376 eV
Iodide changed only to F length: D change = 1.376 eV
F affinity that would equalize D = 1.537 eV
Iodide V that equalizes D, Sr input = 4.116 eV
Iodide V that equalizes D, I = 9 eV = 2.004 eV
Sensitivity scan: V = 0.5 to 1.5 eV, rho = 0.025 to 0.040 nm
D difference in scan = 1.597 to 1.968 eV
Rough iodine fine-structure splitting = 0.9 eV
Iodine atom spin-orbit lowering = 0.3 eV
Thermal energy kT at 600 K = 0.052 eV
all tests passed
```
